# Fundamental gap, optical gap and electron-hole binding in Si5H12: test program

```python
# Result under test, for neopentasilane Si5H12 in one basis:
#   B = G - w = D - 2X - P - R > 0
# G = I - A : fundamental gap from separately converged Hartree-Fock energies
# w : lowest singlet root of configuration interaction in singles (CIS)
# D : electron-hole attraction, X : exchange integral (twice the
#     electrostatic self-energy of the transition density)
# P : mean orbital promotion energy beyond the frozen-orbital gap
# R : frozen-orbital gap minus relaxed gap (relaxation of both ions)
# Energies are in hartree inside the program and in eV when printed.
# Silicon cores come from the neutral molecule and stay frozen afterwards.
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"          # must precede the numerical imports
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto, scf, cc, dft, lib, tdscf
from pyscf.cc import eom_rccsd

lib.num_threads(1)
EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
SI_SI, SI_H = 2.35, 1.48            # chosen bond lengths, angstrom
DIFFUSE = (0.03, 0.01)              # exponents of added s and p functions
Z_AXIS = np.array([0.0, 0.0, 1.0])
BOND_AXIS = np.ones(3) / np.sqrt(3)
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def neopentasilane():
    atoms = [("Si1", (0.0, 0.0, 0.0))]
    for k in range(4):
        site = SI_SI * TETRA[k]
        atoms.append(("Si", tuple(site)))
        atoms += [("H", tuple(site - SI_H * TETRA[j])) for j in range(4) if j != k]
    return atoms


def disilane():
    site = 0.5 * SI_SI * TETRA[0]
    atoms = [("Si1", tuple(site)), ("Si1", tuple(-site))]
    for j in (1, 2, 3):
        atoms.append(("H", tuple(site - SI_H * TETRA[j])))
        atoms.append(("H", tuple(-site + SI_H * TETRA[j])))
    return atoms


def silane():
    return [("Si1", (0.0, 0.0, 0.0))] + [("H", tuple(SI_H * u)) for u in TETRA]


def build(atoms, diffuse, charge=0):
    si = list(gto.basis.load("6-31g*", "Si"))
    extra = [[l, [a, 1.0]] for l in (0, 1) for a in DIFFUSE] if diffuse else []
    basis = {"Si1": si + extra, "Si": si, "H": gto.basis.load("6-31g*", "H")}
    return gto.M(atom=atoms, unit="Angstrom", basis=basis, charge=charge,
                 spin=abs(charge), verbose=0)


def fitting_basis(diffuse):
    name = "def2-universal-jkfit"
    si = list(gto.basis.load(name, "Si"))
    extra = [[l, [a, 1.0]] for l in (0, 1, 2) for a in (0.018, 0.045)]
    return {"Si1": si + (extra if diffuse else []), "Si": si,
            "H": gto.basis.load(name, "H")}


def valence_model(atoms, diffuse):
    """Hamiltonian of the valence electrons in an orthonormal orbital frame."""
    mol = build(atoms, diffuse)
    mf = scf.RHF(mol).density_fit(auxbasis=fitting_basis(diffuse))
    mf.conv_tol = 1e-7
    mf.kernel()
    assert mf.converged
    ncore = 5 * sum(s.startswith("Si") for s, _ in atoms)
    core, frame = mf.mo_coeff[:, :ncore], mf.mo_coeff[:, ncore:]
    core_dm = 2 * core @ core.T
    field = np.asarray(mf.get_hcore()) + np.asarray(mf.get_veff(mol, core_dm))
    fit = np.concatenate([frame.T @ lib.unpack_tril(b) @ frame
                          for b in mf.with_df.loop(200)])
    nao, nocc = mol.nao, mol.nelectron // 2 - ncore
    second = mol.intor("int1e_rr").reshape(9, nao, nao)
    return {"mol": mol, "frame": frame, "core_dm": core_dm, "ncore": ncore,
            "h": frame.T @ field @ frame, "L": fit, "nocc": nocc,
            "r": frame.T @ mol.intor("int1e_r") @ frame,
            "rr": frame.T @ second @ frame, "start": np.eye(frame.shape[1])[:, :nocc]}


def without_diffuse(m):
    """Valence subspace spanned by the compact basis functions alone."""
    mol, loc = m["mol"], m["mol"].ao_loc_nr()
    added = np.zeros(mol.nao, dtype=bool)
    for b in range(mol.nbas):
        e = mol.bas_exp(b)
        if len(e) == 1 and np.any(np.isclose(e[0], DIFFUSE)):
            added[loc[b]:loc[b + 1]] = True
    assert added.sum() == 4 * len(DIFFUSE)
    S = mol.intor("int1e_ovlp")
    val, vec = np.linalg.eigh(S[np.ix_(~added, ~added)])
    overlap = m["frame"].T @ S[:, ~added] @ (vec / np.sqrt(val))
    u, s, _ = np.linalg.svd(overlap, full_matrices=False)
    keep = int((~added).sum()) - m["ncore"]
    assert s[keep - 1] > 0.99 and s[keep] < 0.05     # subspace is well defined
    u = u[:, :keep]
    out = dict(m)
    for key in ("h", "L", "r", "rr"):
        out[key] = np.ascontiguousarray(u.T @ m[key] @ u)
    out["frame"] = m["frame"] @ u
    out["start"] = np.linalg.qr(u.T @ m["start"])[0]
    return out


def mean_field(m, up, down):
    """Energy and Fock matrices of the determinant with these orbitals."""
    h, fit = m["h"], m["L"]
    n, flat = len(h), fit.reshape(len(fit), -1)
    dens = [up @ up.T, down @ down.T]
    coulomb = ((flat @ (dens[0] + dens[1]).ravel()) @ flat).reshape(n, n)
    focks = []
    for c in ([up] if up is down else [up, down]):
        half = (fit.reshape(-1, n) @ c).reshape(len(fit), n, -1)
        half = half.transpose(1, 0, 2).reshape(n, -1)
        focks.append(h + coulomb - half @ half.T)
    if up is down:
        focks.append(focks[0])
    energy = 0.5 * sum(np.sum(d * (h + f)) for d, f in zip(dens, focks))
    return energy, focks


def converge(m, up, down, tol):
    closed, nu, nd, trail = up is down, up.shape[1], down.shape[1], []
    for cycle in range(80):
        energy, focks = mean_field(m, up, down)
        if cycle == 0:
            first = energy
        dens = (up @ up.T, down @ down.T)
        err = np.concatenate([(f @ d - d @ f).ravel() for f, d in zip(focks, dens)])
        if np.abs(err).max() < tol:
            eps, orb = np.linalg.eigh(focks[0])
            return {"E": energy, "first": first, "eps": eps, "orb": orb,
                    "up": up, "down": down}
        trail = (trail + [(np.array(focks), err)])[-8:]
        k = len(trail)
        B = -np.ones((k + 1, k + 1))
        B[k, k] = 0
        B[:k, :k] = np.array([[a[1] @ b[1] for b in trail] for a in trail]) / (err @ err)
        rhs = np.zeros(k + 1)
        rhs[k] = -1
        x = np.linalg.lstsq(B, rhs, rcond=None)[0][:k]
        mixed = sum(w * t[0] for w, t in zip(x, trail))
        up = np.linalg.eigh(mixed[0])[1][:, :nu]
        down = up if closed else np.linalg.eigh(mixed[1])[1][:, :nd]
    raise AssertionError("self-consistent field did not converge")


def oriented(m, orbitals, axis):
    """Pick one member of a degenerate set, aligned with the given axis."""
    if orbitals.shape[1] == 1:
        return orbitals[:, 0]
    moment = np.einsum("x,xpq->pq", np.outer(axis, axis).ravel(), m["rr"])
    val, vec = np.linalg.eigh(orbitals.T @ moment @ orbitals)
    isolation = [np.min(np.abs(val[k] - np.delete(val, k))) for k in range(len(val))]
    return orbitals @ vec[:, int(np.argmax(isolation))]


def delta_scf(m, axes):
    neutral = converge(m, m["start"], m["start"], 1e-5)
    eps, orb, n = neutral["eps"], neutral["orb"], m["nocc"]
    filled = orb[:, :n]
    out = {"neutral": neutral, "frozen_gap": eps[n] - eps[n - 1]}
    for name, charge, edge in (("cation", 1, n - 1), ("anion", -1, n)):
        family = np.where(np.abs(eps - eps[edge]) < 1e-4)[0]
        runs = []
        for axis in (axes if len(family) > 1 else axes[:1]):
            chosen = oriented(m, orb[:, family], axis)
            if charge > 0:
                rest = filled @ filled.T - np.outer(chosen, chosen)
                up, down = filled, np.linalg.eigh(rest)[1][:, -(n - 1):]
            else:
                up, down = np.column_stack([filled, chosen]), filled
            ion = converge(m, up, down, 5e-4)
            # determinant energy difference against the orbital energy
            assert abs(ion["first"] - neutral["E"] + charge * eps[edge]) < 1e-4
            assert ion["E"] < ion["first"] + 1e-6    # relaxation lowers the ion
            runs.append(ion)
        out[name] = runs
        out[name + "_best"] = min(runs, key=lambda r: r["E"])
        out[name + "_degeneracy"] = len(family)
    out["I"] = out["cation_best"]["E"] - neutral["E"]
    out["A"] = neutral["E"] - out["anion_best"]["E"]
    out["G"] = out["I"] - out["A"]
    return out


def singlets(m, neutral):
    """Lowest roots of the full CIS matrix of the valence electrons."""
    n, fit, eps = m["nocc"], m["L"], neutral["eps"]
    occ, vir = neutral["orb"][:, :n], neutral["orb"][:, n:]
    nv, naux = vir.shape[1], len(fit)
    half = fit @ vir
    l_ia = (occ.T @ half).reshape(naux, -1)
    l_ab = (vir.T @ half).reshape(naux, -1)
    l_ij = (occ.T @ (fit @ occ)).reshape(naux, -1)
    attract = (l_ij.T @ l_ab).reshape(n, n, nv, nv)
    attract = attract.transpose(0, 2, 1, 3).reshape(n * nv, n * nv)
    exchange = l_ia.T @ l_ia
    steps = (eps[None, n:] - eps[:n, None]).ravel()
    matrix = np.diag(steps) - attract + 2 * exchange
    edge = matrix[(n - 1) * nv, (n - 1) * nv]
    roots, vecs = eigh(matrix, subset_by_index=[0, min(60, n * nv) - 1])
    c = vecs[:, 0]
    moment = np.sqrt(2) * (occ.T @ m["r"] @ vir).reshape(3, -1) @ vecs
    strength = 2 / 3 * roots * np.sum(moment**2, axis=0)
    level = np.abs(roots - roots[0]) < 1e-4
    bright = [r for r, f in zip(roots, strength) if f > 0.003]
    return {"w": roots[0], "c": c.reshape(n, nv), "D": c @ attract @ c,
            "X": c @ exchange @ c, "mean_step": steps @ c**2, "edge": edge,
            "degeneracy": int(level.sum()), "f": strength[level].sum(),
            "bright": bright[0] if bright else np.nan}


def all_electron(atoms, diffuse, m, result):
    """Same quantities from unfitted integrals with every electron active."""
    mf = scf.RHF(build(atoms, diffuse))
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    energy = {}
    for name, charge in (("cation", 1), ("anion", -1)):
        ion = scf.UHF(build(atoms, diffuse, charge))
        ion._eri, ion.conv_tol, ion.max_cycle = mf._eri, 1e-6, 100
        orbitals = [m["frame"] @ result[name + "_best"][s] for s in ("up", "down")]
        ion.kernel(dm0=np.array([m["core_dm"] / 2 + c @ c.T for c in orbitals]))
        assert ion.converged
        energy[name] = ion.e_tot
    td = tdscf.rhf.TDA(mf)
    td.nstates = 6
    td.kernel()
    first = int(np.argmin(td.e))
    return {"mf": mf, "I": energy["cation"] - mf.e_tot,
            "A": mf.e_tot - energy["anion"], "w": td.e[first],
            "amplitude": np.asarray(td.xy[first][0])}


# ---- Si5H12 with diffuse functions and in the compact subspace -------------
cluster = neopentasilane()
model_large = valence_model(cluster, True)
model_small = without_diffuse(model_large)
small = delta_scf(model_small, [BOND_AXIS, Z_AXIS])
small.update(singlets(model_small, small["neutral"]))
cation_energies = [r["E"] for r in small["cation"]]
best_axis = [BOND_AXIS, Z_AXIS][int(np.argmin(cation_energies))]
large = delta_scf(model_large, [best_axis])
large.update(singlets(model_large, large["neutral"]))
large["nao"] = model_large["mol"].nao
small["nao"] = model_small["frame"].shape[1] + model_small["ncore"]
for r in (small, large):
    r["B"] = r["G"] - r["w"]
    r["P"] = r["mean_step"] - r["frozen_gap"]
    r["R"] = r["frozen_gap"] - r["G"]
    assert r["B"] > 0 and r["w"] < r["I"] and r["A"] < 0
    assert r["P"] > -1e-6 and r["D"] > 2 * r["X"] + r["P"] + r["R"]
assert large["A"] > small["A"]                      # the box opens
assert abs(large["I"] - small["I"]) * EV < 0.2      # the hole hardly notices

# Singlet configuration energy from total energies of two determinants
n, C = model_small["nocc"], small["neutral"]["orb"]
filled = C[:, :n]
promoted = np.column_stack([C[:, :n - 1], C[:, n]])
e_mixed = mean_field(model_small, promoted, filled)[0]
e_triplet = mean_field(model_small, C[:, :n + 1], C[:, :n - 1])[0]
singlet_from_totals = 2 * e_mixed - e_triplet - small["neutral"]["E"]
assert abs(singlet_from_totals - small["edge"]) < 1e-4

# ---- Silane: approximations, then D and X by real-space quadrature ---------
model_test = valence_model(silane(), True)
test = delta_scf(model_test, [Z_AXIS])
test.update(singlets(model_test, test["neutral"]))
test_exact = all_electron(silane(), True, model_test, test)
silane_error = max(abs(test[k] - test_exact[k]) for k in ("I", "A", "w")) * EV
assert silane_error < 0.05          # density fitting and frozen cores together
mol = model_test["mol"]
grid = dft.gen_grid.Grids(mol)
grid.atom_grid = {mol.atom_symbol(k): (30, 110) for k in range(mol.natm)}
grid.build()
orb = model_test["frame"] @ test["neutral"]["orb"]
n = model_test["nocc"]
transition = orb[:, :n] @ test["c"] @ orb[:, n:].T
D_quad = X_quad = 0.0
for start in range(0, len(grid.weights), 1000):
    pts, wts = grid.coords[start:start + 1000], grid.weights[start:start + 1000]
    ao = mol.eval_gto("GTOval", pts)
    coulomb = mol.intor("int1e_grids", grids=pts)
    hole_amp = ao @ transition.T          # Psi(point, hole) in atomic functions
    D_quad += np.sum(wts * np.einsum("gp,gp->g", hole_amp,
                                     np.einsum("gpq,gq->gp", coulomb, hole_amp)))
    rho = np.einsum("gp,gp->g", hole_amp, ao)
    X_quad += np.sum(wts * rho * np.einsum("gpq,pq->g", coulomb, transition))
assert abs(D_quad - test["D"]) * EV < 0.05          # modest angular grid
assert abs(X_quad - test["X"]) * EV < 0.05

# ---- Disilane: approximations again, and size of electron correlation ------
model_pair = valence_model(disilane(), False)
pair = delta_scf(model_pair, [Z_AXIS])
pair.update(singlets(model_pair, pair["neutral"]))
exact = all_electron(disilane(), False, model_pair, pair)
pair_error = max(abs(pair[k] - exact[k]) for k in ("I", "A", "w")) * EV
assert pair_error < 0.05
coupled = cc.RCCSD(exact["mf"], frozen=10)
coupled.kernel()
assert coupled.converged
cc_I = float(np.ravel(coupled.ipccsd(nroots=1)[0])[0])
cc_A = -float(np.ravel(coupled.eaccsd(nroots=1)[0])[0])
guess = np.zeros(eom_rccsd.EOMEESinglet(coupled).vector_size())
amplitude = exact["amplitude"][10:]
guess[:amplitude.size] = amplitude.ravel() / np.linalg.norm(amplitude)
cc_w = float(np.ravel(coupled.eomee_ccsd_singlet(nroots=1, guess=[guess])[0])[0])
assert cc_I - cc_A > cc_w and cc_I > cc_w

# ---- Host medium: field energy outside a charged sphere --------------------
permittivity = 2.1                                   # rough, silica, optical
radius = max(np.linalg.norm(p) for s, p in cluster if s == "H")
R0 = radius / BOHR
host_shift = (1 - 1 / permittivity) / R0             # both ions together
outside = quad(lambda r: (1 - 1 / permittivity) / (2 * r**2), R0, np.inf)[0]
assert abs(2 * outside - host_shift) < 1e-8
thermal = sc.k * 300 / sc.e


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Si-Si bond (chosen)", SI_SI, "angstrom", 2)
show("Si-H bond (chosen)", SI_H, "angstrom", 2)
print("diffuse s and p exponents:", *DIFFUSE, "bohr^-2")
for title, r in (("6-31G*", small), ("6-31G* + diffuse", large)):
    print(f"Si5H12, {title}: {r['nao']} basis functions")
    for label, key in (("ionisation energy I", "I"), ("electron affinity A", "A"),
                       ("fundamental gap G", "G"), ("lowest singlet w", "w"),
                       ("binding B = G - w", "B"), ("frozen-orbital gap", "frozen_gap"),
                       ("attraction D", "D"), ("exchange X", "X"),
                       ("promotion P", "P"), ("relaxation R", "R"),
                       ("first bright singlet", "bright")):
        show("  " + label, r[key] * EV)
    show("  I - w (free-electron limit)", (r["I"] - r["w"]) * EV)
    show("  effective distance 1/D", BOHR / r["D"], "angstrom", 2)
    print(f"  degeneracy of w: {r['degeneracy']}, summed f: {r['f']:.4f}")
    show("  wavelength of w", sc.h * sc.c / (r["w"] * EV * sc.e) * 1e9, "nm", 1)
print("degeneracy of HOMO, LUMO (6-31G*):", small["cation_degeneracy"],
      small["anion_degeneracy"])
show("cation energy, cube-axis minus bond-axis start",
     (cation_energies[-1] - cation_energies[0]) * EV, "eV", 4)
show("silane D: integrals", test["D"] * EV)
show("silane D: quadrature", D_quad * EV)
show("silane X: integrals", test["X"] * EV)
show("silane X: quadrature", X_quad * EV)
show("fitting + frozen-core error, silane + diffuse", silane_error, "eV", 4)
show("fitting + frozen-core error, disilane", pair_error, "eV", 4)
print("disilane, 6-31G* [eV]: I, A, G, w, G-w, I-w")
for title, i, a, w in (("SCF/CIS", exact["I"], exact["A"], exact["w"]),
                       ("EOM-CCSD", cc_I, cc_A, cc_w)):
    print(f"  {title}:", *(f"{v * EV:.3f}" for v in (i, a, i - a, w, i - a - w, i - w)))
show("sphere radius (outermost H)", radius, "angstrom", 2)
show("host permittivity (rough)", permittivity, "(relative)", 1)
show("gap lowering by host, estimate", host_shift * EV, "eV", 2)
show("thermal energy at 300 K", thermal, "eV", 4)
print("all tests passed")
```

Printed output:

```
Si-Si bond (chosen): 2.35 angstrom
Si-H bond (chosen): 1.48 angstrom
diffuse s and p exponents: 0.03 0.01 bohr^-2
Si5H12, 6-31G*: 114 basis functions
  ionisation energy I: 9.019 eV
  electron affinity A: -2.832 eV
  fundamental gap G: 11.850 eV
  lowest singlet w: 7.588 eV
  binding B = G - w: 4.262 eV
  frozen-orbital gap: 13.411 eV
  attraction D: 7.120 eV
  exchange X: 0.324 eV
  promotion P: 0.649 eV
  relaxation R: 1.561 eV
  first bright singlet: 8.226 eV
  I - w (free-electron limit): 1.430 eV
  effective distance 1/D: 2.02 angstrom
  degeneracy of w: 3, summed f: 0.0000
  wavelength of w: 163.4 nm
Si5H12, 6-31G* + diffuse: 122 basis functions
  ionisation energy I: 9.036 eV
  electron affinity A: -0.656 eV
  fundamental gap G: 9.692 eV
  lowest singlet w: 7.563 eV
  binding B = G - w: 2.129 eV
  frozen-orbital gap: 10.975 eV
  attraction D: 6.947 eV
  exchange X: 0.307 eV
  promotion P: 2.921 eV
  relaxation R: 1.283 eV
  first bright singlet: 7.969 eV
  I - w (free-electron limit): 1.473 eV
  effective distance 1/D: 2.07 angstrom
  degeneracy of w: 3, summed f: 0.0000
  wavelength of w: 163.9 nm
degeneracy of HOMO, LUMO (6-31G*): 3 2
cation energy, cube-axis minus bond-axis start: 0.1985 eV
silane D: integrals: 5.304 eV
silane D: quadrature: 5.304 eV
silane X: integrals: 0.185 eV
silane X: quadrature: 0.186 eV
fitting + frozen-core error, silane + diffuse: 0.0007 eV
fitting + frozen-core error, disilane: 0.0037 eV
disilane, 6-31G* [eV]: I, A, G, w, G-w, I-w
  SCF/CIS: 9.753 -3.503 13.256 8.533 4.723 1.220
  EOM-CCSD: 10.193 -3.058 13.252 8.135 5.116 2.058
sphere radius (outermost H): 3.17 angstrom
host permittivity (rough): 2.1 (relative)
gap lowering by host, estimate: 2.38 eV
thermal energy at 300 K: 0.0259 eV
all tests passed
```
